# Density-gradient correction from the thermal Wigner distribution and its limits at walls: test program

```python
"""
Density-gradient correction from the thermal Wigner distribution.

Result under test, for H = sum p_i^2/(2 m_i) + V and beta = 1/kT:
  Weyl symbol of exp(-beta H) = exp(-beta H_cl) * (1 + hbar^2 chi + O(hbar^4)),
  chi = -beta^2/8 sum V_ii/m_i + beta^3/24 sum V_i^2/m_i
        + beta^3/24 sum p_i p_j V_ij/(m_i m_j),
and the density n obeys, to the same order,
  mu = V + kT ln(n/N) - lam * hbar^2/(2m) * (sqrt n)''/sqrt n,  lam = 1/3.
N is the classical effective density of states; lam = 1 is the Bohm form.
The second half applies the equation to a silicon inversion layer, modelled
as a triangular well F*x with a hard wall at x = 0 (energies eV, lengths nm).
"""
import numpy as np
import sympy as sp
import scipy.constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.special import ai_zeros, airy

# ---------- symbolic test: chi solves the phase-space Bloch equation ----------
x, y, px, py = sp.symbols("x y p_x p_y", real=True)
b, m1, m2 = sp.symbols("beta m_1 m_2", positive=True)
V = sp.Function("V")(x, y)
pos, mom, mass = (x, y), (px, py), (m1, m2)
exponent = -b * (px**2 / (2 * m1) + py**2 / (2 * m2) + V)


def conj_diff(f, u):
    """Derivative of f*exp(exponent), divided by exp(exponent)."""
    return sp.diff(f, u) + f * sp.diff(exponent, u)


one = sp.Integer(1)
chi = sum(-b**2 / 8 * sp.diff(V, pos[i], 2) / mass[i]
          + b**3 / 24 * sp.diff(V, pos[i])**2 / mass[i] for i in range(2))
chi += sum(b**3 / 24 * mom[i] * mom[j] * sp.diff(V, pos[i], pos[j])
           / (mass[i] * mass[j]) for i in range(2) for j in range(2))
source = sum(sp.diff(V, pos[i], pos[j])
             * conj_diff(conj_diff(one, mom[i]), mom[j])
             for i in range(2) for j in range(2))
source += sum(conj_diff(conj_diff(one, pos[i]), pos[i]) / mass[i]
              for i in range(2))
assert sp.expand(sp.diff(chi, b) - source / 8) == 0
assert chi.subs(b, 0) == 0

# ---------- coupled anisotropic oscillator: exact Wigner function ----------
M = np.array([1.0, 0.3])
K = np.array([[1.0, 0.4], [0.4, 0.7]])
r0, p0, h_small = np.array([0.6, -0.5]), np.array([0.4, 0.5]), 0.02
w2, U = np.linalg.eigh(K / np.sqrt(np.outer(M, M)))
om = np.sqrt(w2)
mode_energy = 0.5 * ((U.T @ (p0 / np.sqrt(M)))**2
                     + w2 * (U.T @ (r0 * np.sqrt(M)))**2)
th = h_small * om / 2
log_ratio = np.sum(-np.log(np.cosh(th)) - np.tanh(th) / th * mode_energy
                   + mode_energy)
vel, grad = p0 / M, K @ r0
chi_osc = (-np.sum(np.diag(K) / M) / 8 + np.sum(grad**2 / M) / 24
           + vel @ K @ vel / 24)
chi_osc_exact = np.expm1(log_ratio) / h_small**2
assert abs(chi_osc_exact / chi_osc - 1) < 2e-3

# ---------- anharmonic well (m = beta = 1): errors must fall as hbar^4 ----------
dx = 0.03
idx = np.arange(-200, 201)
xg = dx * idx
Vg = xg**2 / 2 + 0.2 * xg**3 + 0.1 * xg**4
V1 = xg + 0.6 * xg**2 + 0.4 * xg**3
V2 = 1 + 1.2 * xg + 1.2 * xg**2
core = np.where(np.abs(xg) <= 1.2)[0]


def thermal_kernel(hb):
    d = np.abs(np.subtract.outer(idx, idx))
    off = 2.0 * (1 - 2 * (d % 2)) / np.where(d == 0, 1, d)**2
    kin = hb**2 / (2 * dx**2) * np.where(d == 0, np.pi**2 / 3, off)
    e, vec = np.linalg.eigh(kin + np.diag(Vg))
    return (vec * np.exp(-e)) @ vec.T / dx


def expansion_errors(hb):
    rho = thermal_kernel(hb)
    n = np.diag(rho)[core[0] - 3:core[-1] + 4]
    root = np.sqrt(n)
    stencil = np.array([2, -27, 270, -490, 270, -27, 2]) / (180 * dx**2)
    curv = np.convolve(root, stencil, mode="valid") / root[3:-3]
    n = n[3:-3]
    log_n = np.log(n * hb * np.sqrt(2 * np.pi))
    series = hb**2 * (-V2 / 12 + V1**2 / 24)[core]
    out = {"density": np.max(np.abs(np.exp(log_n + Vg[core]) - 1 - series))}
    for name, lam in (("lam0", 0.0), ("lam1/3", 1 / 3), ("lam1", 1.0)):
        out[name] = np.max(np.abs(Vg[core] + log_n - lam * hb**2 / 2 * curv))
    worst = 0.0
    k = np.arange(-150, 151)
    for i in core[::10]:
        for p in (0.0, 0.7, 1.4):
            wig = 2 * dx * np.sum(rho[i + k, i - k] * np.cos(2 * p * k * dx / hb)) \
                if i - 150 >= 0 and i + 150 <= 400 else None
            c = -V2[i] / 8 + V1[i]**2 / 24 + p**2 * V2[i] / 24
            worst = max(worst, abs(wig * np.exp(p**2 / 2 + Vg[i])
                                   - 1 - hb**2 * c))
    out["wigner"] = worst
    return out


err_a, err_b = expansion_errors(0.2), expansion_errors(0.1)
order = {k: np.log2(err_a[k] / err_b[k]) for k in err_a}
for key, expected in (("wigner", 4), ("density", 4), ("lam1/3", 4),
                      ("lam0", 2), ("lam1", 2)):
    assert abs(order[key] - expected) < 0.25, (key, order[key])

# ---------- free gas at a hard wall: deficit non-analytic in hbar ----------
for hb in (0.5, 1.0):
    for xw in (0.2, 0.6, 1.1):
        num = quad(lambda q: np.sin(q * xw)**2 * np.exp(-hb**2 * q**2 / 2),
                   0, 12 / hb, limit=200)[0]
        bulk = quad(lambda q: 0.5 * np.exp(-hb**2 * q**2 / 2), 0, 12 / hb)[0]
        assert abs(num / bulk - (1 - np.exp(-2 * xw**2 / hb**2))) < 1e-7

# ---------- silicon inversion layer: rough typical inputs ----------
HB2 = sc.hbar**2 / sc.m_e / sc.e * 1e18        # hbar^2/m_e in eV nm^2
KB = sc.k / sc.e                               # eV/K
T, F = 300.0, 0.02                             # K, eV/nm (0.2 MV/cm)
ML, MT = 0.92, 0.19                            # masses in m_e
NS, NA = 1e11, 1.4e17                          # cm^-2, cm^-3
EPS_SI, EPS_OX, BARRIER, M_OX = 11.7, 3.9, 3.1, 0.5
kT = KB * T
zeros, _, _, slopes = ai_zeros(80)


def airy_ladder(m, temp):
    """Levels, sheet density relative to classical, mean distance."""
    t = KB * temp
    e = -zeros * (HB2 * F**2 / (2 * m))**(1 / 3)
    wt = np.exp(-e / t)
    classical = np.sqrt(m * t / (2 * np.pi * HB2)) * t / F
    return e, wt.sum() / classical, np.sum(wt * 2 * e / (3 * F)) / wt.sum()


def airy_density_ratio(m, xs):
    """Quantum density over classical density at fixed Fermi level."""
    ell = (HB2 / (2 * m * F))**(1 / 3)
    e = airy_ladder(m, T)[0]
    psi2 = airy(xs / ell + zeros)[0]**2 / (ell * slopes**2)
    return (np.sum(np.exp(-e / kT) * psi2)
            / (np.sqrt(m * kT / (2 * np.pi * HB2)) * np.exp(-F * xs / kT)))


def gradient_well(m, temp, lam):
    """Density-gradient solution with n(0) = 0 in the triangular well."""
    t = KB * temp
    a, f, eps = HB2 / (2 * m * t), F / t, 1e-7
    c = 2 / (lam * a)
    k = -f / 2 + np.sqrt(f**2 / 4 + c)

    def rhs(_, s):
        v, u = s
        return [-u, -(f * u + c * v * np.log(abs(v) + 1e-300))]

    def wall(_, s):
        return s[0]
    wall.terminal = True
    sol = solve_ivp(rhs, (0, 200), [1 - eps, k * eps], method="DOP853",
                    events=wall, dense_output=True, rtol=1e-10, atol=1e-13,
                    max_step=0.1)
    t_wall, u0 = sol.t_events[0][0], sol.y_events[0][0][1]
    xs = np.linspace(0, 80, 16001)
    v = np.ones_like(xs)
    inside = xs < t_wall
    v[inside] = sol.sol(t_wall - xs[inside])[0]
    shape = v**2 * np.exp(-f * xs)
    area = trapezoid(shape, xs)
    assert abs(lam * a * u0**2 / (f * area) - 1) < 1e-4   # momentum balance
    tail = np.exp(lam * a * f**2 / 4)
    root = np.sqrt(tail * shape)[::10]
    xr = xs[::10]
    sel = np.where((xr > 0.5) & (xr < 8))[0]
    curv = (root[sel + 1] - 2 * root[sel] + root[sel - 1]) / (xr[1]**2 * root[sel])
    resid = 2 * np.log(root[sel]) + f * xr[sel] - lam * a * curv
    assert np.max(np.abs(resid)) < 5e-3                   # original equation
    return {"x": xs, "ratio": tail * v**2, "loss": tail * f * area,
            "mean": trapezoid(xs * shape, xs) / area, "wall": 2 * u0**2 / area}


def grid_subbands(first):
    """Finite-difference levels; nodes below zero lie in the oxide."""
    h = 0.02
    i = np.arange(first, 1501)
    xs = h * i
    left = HB2 / (2 * h**2 * np.where(xs - h / 2 < 0, M_OX, ML))
    right = HB2 / (2 * h**2 * np.where(xs + h / 2 < 0, M_OX, ML))
    pot = np.where(i > 0, F * xs, np.where(i == 0, BARRIER / 2, BARRIER))
    e, vec = eigh_tridiagonal(left + right + pot, -right[:-1],
                              select="v", select_range=(0.0, 0.6))
    wt = np.exp(-e / kT)
    return e[0], np.sum(wt * (xs @ vec**2)) / wt.sum()


e_l, loss_l, mean_l = airy_ladder(ML, T)
e_t, loss_t, mean_t = airy_ladder(MT, T)
dg, bohm, dg_t = (gradient_well(ML, T, 1 / 3), gradient_well(ML, T, 1.0),
                  gradient_well(MT, T, 1 / 3))
e_hard, mean_hard = grid_subbands(1)
e_soft, mean_soft = grid_subbands(-75)
assert abs(e_hard / e_l[0] - 1) < 1e-3 and abs(mean_hard / mean_l - 1) < 1e-3

# far from the wall the uniform-force factor is exact
bulk_exponent = HB2 * F**2 / (24 * ML * kT**3)
assert abs(airy_density_ratio(ML, 8.0) / np.exp(bulk_exponent) - 1) < 1e-3
assert abs(np.interp(8.0, dg["x"], dg["ratio"]) / np.exp(bulk_exponent) - 1) < 1e-3
# wall curvature n''(0)/Ns: exact for lam = 1, three times too large for lam = 1/3
n_sheet = loss_l * kT / F
wall_q = 2 * airy_density_ratio(ML, 0.01) * np.exp(-F * 0.01 / kT) / 1e-4 / n_sheet
assert abs(bohm["wall"] / wall_q - 1) < 2e-3
assert abs(dg["wall"] / wall_q - 3) < 6e-3

# light-mass ladder: share from equal classical valleys and from 2D state counts
share = 2 * loss_t / (loss_l + 2 * loss_t)
states_l = 2 * MT * np.exp(-(e_l - e_l[0]) / kT).sum()
states_t = 4 * np.sqrt(ML * MT) * np.exp(-(e_t - e_l[0]) / kT).sum()
assert abs(share - states_t / (states_l + states_t)) < 1e-6
loss_both = (loss_l + 2 * loss_t) / 3
loss_both_dg = (dg["loss"] + 2 * dg_t["loss"]) / 3
mean_both = (1 - share) * mean_l + share * mean_t
mean_both_dg = ((dg["loss"] * dg["mean"] + 2 * dg_t["loss"] * dg_t["mean"])
                / (dg["loss"] + 2 * dg_t["loss"]))

# neglected effects
occupancy = NS * 1e-14 / (kT / (np.pi * HB2) * (states_l + states_t))
e_over_eps = sc.e / sc.epsilon_0 * 1e9 / EPS_SI           # V nm
field_ns = e_over_eps * NS * 1e-14
curv_na = e_over_eps * NA * 1e-21
bending = F**2 / (2 * curv_na)
wall_shift = M_OX / ML * np.sqrt(HB2 / (2 * M_OX * BARRIER))
assert abs((e_hard - e_soft) / (F * wall_shift) - 1) < 0.1
image = (sc.e / (16 * np.pi * sc.epsilon_0) * 1e9 / (EPS_SI * mean_l)
         * (EPS_SI - EPS_OX) / (EPS_SI + EPS_OX))
hot_q, hot_dg = airy_ladder(ML, 400.0), gradient_well(ML, 400.0, 1 / 3)

print(f"coupled oscillator chi: exact {chi_osc_exact:.5f}, formula {chi_osc:.5f}")
print("anharmonic well, m = beta = 1, largest errors at hbar 0.2 and 0.1, order:")
for key in ("wigner", "density", "lam0", "lam1/3", "lam1"):
    print(f"  {key:8s} {err_a[key]:.3e} {err_b[key]:.3e} order {order[key]:.2f}")
print(f"inputs: T {T:.0f} K, kT {kT*1e3:.2f} meV, field {F*10:.2f} MV/cm")
print(f"inputs: masses {ML}, {MT} m_e; Ns {NS:.1e} cm^-2; NA {NA:.1e} cm^-3")
print(f"inputs: permittivities {EPS_SI}, {EPS_OX}; barrier {BARRIER} eV; oxide mass {M_OX} m_e")
print(f"hbar^2/m_e = {HB2:.5f} eV nm^2")
print(f"coefficient hbar^2/(6m), heavy mass = {HB2/(6*ML):.5f} eV nm^2")
print(f"coefficient b = hbar^2/(12 m e) = {HB2/(12*ML):.5f} V nm^2 = {HB2/(12*ML)*1e-14:.3e} V cm^2")
print(f"length sqrt(hbar^2/(2 m kT)) = {np.sqrt(HB2/(2*ML*kT)):.3f} nm")
print(f"force term hbar^2 F^2/(24 m kT^3) = {bulk_exponent:.4f}, exp = {np.exp(bulk_exponent):.4f}")
print(f"dopant curvature term = {HB2*curv_na/(12*ML*kT**2):.5f}")
print("density over classical density: x (nm), Airy, lam=1/3, lam=1")
for xp in (0.25, 0.5, 1.0, 2.0, 4.0, 8.0):
    print(f"  {xp:5.2f} {airy_density_ratio(ML, xp):.4f} "
          f"{np.interp(xp, dg['x'], dg['ratio']):.4f} "
          f"{np.interp(xp, bohm['x'], bohm['ratio']):.4f}")
print(f"lowest heavy levels = {e_l[0]*1e3:.2f}, {e_l[1]*1e3:.2f} meV")
print(f"mean distance (nm): classical {kT/F:.3f}, Airy {mean_l:.3f}, lam=1/3 {dg['mean']:.3f}, lam=1 {bohm['mean']:.3f}")
print(f"sheet density/classical: Airy {loss_l:.4f}, lam=1/3 {dg['loss']:.4f}, lam=1 {bohm['loss']:.4f}")
print(f"equivalent shift (meV): Airy {-kT*np.log(loss_l)*1e3:.2f}, lam=1/3 {-kT*np.log(dg['loss'])*1e3:.2f}, lam=1 {-kT*np.log(bohm['loss'])*1e3:.2f}")
print(f"wall curvature n''(0)/Ns (nm^-3): Airy {wall_q:.4f}, lam=1/3 {dg['wall']:.4f}, lam=1 {bohm['wall']:.4f}")
print(f"light-mass ladder: lowest level {e_t[0]*1e3:.2f} meV, share of electrons {share:.3f}")
print(f"both ladders, density/classical: Airy {loss_both:.4f}, lam=1/3 {loss_both_dg:.4f}")
print(f"both ladders, mean distance (nm): Airy {mean_both:.3f}, lam=1/3 {mean_both_dg:.3f}")
print(f"occupancy at bottom of lowest subband = {occupancy:.4f}")
print(f"field of inversion charge = {field_ns*10:.4f} MV/cm")
print(f"fall of dopant field over Airy mean distance = {curv_na*mean_l*10:.4f} MV/cm")
print(f"depletion band bending for this field = {bending:.3f} V")
print(f"oxide penetration, heavy mass only: level lowered {(e_hard-e_soft)*1e3:.2f} meV, mean distance change {mean_soft-mean_hard:.3f} nm")
print(f"image energy at Airy mean distance = {image*1e3:.2f} meV")
print(f"400 K density/classical: Airy {hot_q[1]:.4f}, lam=1/3 {hot_dg['loss']:.4f}")
print(f"force term at 400 K = {bulk_exponent*(T/400)**3:.4f}")
print(f"force term at 1 MV/cm, 300 K = {bulk_exponent*(0.1/F)**2:.3f}")
print("verified")
```

It prints:

```
coupled oscillator chi: exact -0.29839, formula -0.29841
anharmonic well, m = beta = 1, largest errors at hbar 0.2 and 0.1, order:
  wigner   1.601e-04 1.014e-05 order 3.98
  density  5.788e-05 3.653e-06 order 3.99
  lam0     5.931e-03 1.489e-03 order 1.99
  lam1/3   6.939e-05 4.444e-06 order 3.96
  lam1     1.173e-02 2.970e-03 order 1.98
inputs: T 300 K, kT 25.85 meV, field 0.20 MV/cm
inputs: masses 0.92, 0.19 m_e; Ns 1.0e+11 cm^-2; NA 1.4e+17 cm^-3
inputs: permittivities 11.7, 3.9; barrier 3.1 eV; oxide mass 0.5 m_e
hbar^2/m_e = 0.07620 eV nm^2
coefficient hbar^2/(6m), heavy mass = 0.01380 eV nm^2
coefficient b = hbar^2/(12 m e) = 0.00690 V nm^2 = 6.902e-17 V cm^2
length sqrt(hbar^2/(2 m kT)) = 1.266 nm
force term hbar^2 F^2/(24 m kT^3) = 0.0799, exp = 1.0832
dopant curvature term = 0.00224
density over classical density: x (nm), Airy, lam=1/3, lam=1
   0.25 0.0196 0.0625 0.0147
   0.50 0.0863 0.2185 0.0608
   1.00 0.3530 0.5775 0.2279
   2.00 0.9180 0.9611 0.6450
   4.00 1.0830 1.0779 1.1173
   8.00 1.0832 1.0832 1.2642
lowest heavy levels = 59.60, 104.21 meV
mean distance (nm): classical 1.293, Airy 2.359, lam=1/3 2.097, lam=1 2.619
sheet density/classical: Airy 0.4292, lam=1/3 0.5243, lam=1 0.3363
equivalent shift (meV): Airy 21.87, lam=1/3 16.69, lam=1 28.17
wall curvature n''(0)/Ns (nm^-3): Airy 0.9658, lam=1/3 2.8977, lam=1 0.9659
light-mass ladder: lowest level 100.83 meV, share of electrons 0.433
both ladders, density/classical: Airy 0.2522, lam=1/3 0.3453
both ladders, mean distance (nm): Airy 2.859, lam=1/3 2.509
occupancy at bottom of lowest subband = 0.0111
field of inversion charge = 0.0155 MV/cm
fall of dopant field over Airy mean distance = 0.0051 MV/cm
depletion band bending for this field = 0.924 V
oxide penetration, heavy mass only: level lowered 1.71 meV, mean distance change -0.086 nm
image energy at Airy mean distance = 6.52 meV
400 K density/classical: Airy 0.5745, lam=1/3 0.6539
force term at 400 K = 0.0337
force term at 1 MV/cm, 300 K = 1.997
verified
```
